# Why hybrid-functional defect calculations can be aligned by electrostatics

Q: I compare a defect cell with a bulk cell, both computed with a hybrid functional. I shift the bulk band edges by the difference in electrostatic potential far from the defect. But the orbitals also feel a nonlocal exchange operator, which is not part of that potential. Why do I not have to align it too?

A: Start with what has an arbitrary zero. I use Hartree atomic units in the formulas and count potentials as energies of an electron. For one spin, the orbitals obey a generalized Kohn–Sham equation with

$$H=T+V_{\rm es}(\mathbf r)+v_{\rm sl}(\mathbf r)+aK,\qquad K(\mathbf r,\mathbf r')=-\gamma(\mathbf r,\mathbf r')\,w(|\mathbf r-\mathbf r'|).$$

$V_{\rm es}$ comes from the nuclei and the Hartree term, $v_{\rm sl}$ is the semilocal exchange–correlation potential, and $a$ is the fraction of exact exchange. The density matrix $\gamma=\sum_i\varphi_i(\mathbf r)\varphi_i^*(\mathbf r')$ runs over the occupied orbitals of that spin. The interaction $w$ is $1/r$, or a screened form lying between zero and $1/r$.

Add a constant $c$ to $V_{\rm es}$. Then $H\to H+c$: every eigenvalue moves by $c$, the eigenfunctions stay as they were, and at fixed occupation so does $\gamma$. Since $K$ is built from $\gamma$ and $w$ alone, it does not move. The same is true of $v_{\rm sl}$, which is built from the density and its derivatives. The constant that differs between two cells therefore sits in $V_{\rm es}$.

Q: Where does that constant come from in a periodic cell?

A: From the usual convention that the cell average of $V_{\rm es}$ is zero. Suppose a neutral defect changes the potential by a localized function $u(\mathbf r)$ in a cell of volume $\mathcal V$. Restoring zero average subtracts the mean of $u$:

$$\delta V_{\rm es}(\mathbf r)=u(\mathbf r)-\frac1{\mathcal V}\int u\,d^3r .$$

Far away $u$ vanishes, and what remains is $\Delta=-\mathcal V^{-1}\int u\,d^3r$. It arises from the convention, depends on the defect through the integral of $u$ and on the cell through $\mathcal V$, and has to be removed before bulk and defect energies are compared.

Q: Could exchange hide a constant of its own? Periodic codes treat its long-range singularity in special ways.

A: That is a real condition. Suppose two treatments differ by a constant $c$ in $w$. Then $K$ changes by $-c\gamma$. Because $\gamma$ is the projector on occupied orbitals, $\gamma\varphi=\varphi$ for an occupied orbital and $\gamma\varphi=0$ for an empty one. To first order, occupied levels move by $-ac$ and empty levels do not move. This is a change of gap, which no electrostatic alignment can repair. So the singularity must be treated equivalently in both calculations, or both must be converged with respect to it. The functional, the mixing and the host lattice strain must also be the same.

Q: Granted. But the exchange operator at my distant point connects it to other points, perhaps to the defect itself. Why does that not disturb the edge?

A: Because the connection is carried by $\gamma(\mathbf r,\mathbf r')$, with one argument in the distant region. Let $\Omega$ be that region and $\varphi$ a normalized wave packet inside it. Subtract the bulk Hamiltonian and the constant:

$$(H_{\rm def}-H_{\rm bulk}-\Delta)\varphi=(\delta V_{\rm es}-\Delta)\varphi+\delta v_{\rm sl}\,\varphi+a\,\delta K\varphi .$$

The first term vanishes by the definition of $\Delta$ where the potential difference is flat. The second vanishes when the density and its derivatives are bulk-like, which follows when $\gamma$ is bulk-like near its diagonal. For the third, the Cauchy–Schwarz inequality gives

$$|(\delta K\varphi)(\mathbf r)|^2\le\int_\Omega|\delta\gamma(\mathbf r,\mathbf r')|^2d^3r'\int\frac{|\varphi(\mathbf r')|^2}{|\mathbf r-\mathbf r'|^2}d^3r'.$$

I now need a limit on the last integral. Put the origin at $\mathbf r$, call the distance vector $\mathbf x$, and expand a square that cannot be negative:

$$0\le\int\Big|\nabla\varphi+\frac{\mathbf x}{2x^2}\varphi\Big|^2=\int|\nabla\varphi|^2+\frac14\int\frac{|\varphi|^2}{x^2}+\frac12\int\frac{\mathbf x}{x^2}\cdot\nabla|\varphi|^2 .$$

Integrate the last term by parts. In three dimensions $\nabla\cdot(\mathbf x/x^2)=3/x^2-2/x^2=1/x^2$, and the surface term on a small sphere around the origin vanishes with its radius. The last term is thus $-\frac12\int|\varphi|^2/x^2$, and

$$\int\frac{|\varphi|^2}{x^2}\le4\int|\nabla\varphi|^2 .$$

This is Hardy's inequality. Insert it, integrate over $\mathbf r$, and take the root:

$$\|a\,\delta K\varphi\|\le2a\,\|\delta\gamma\,\chi_\Omega\|_{\rm HS}\,\|\nabla\varphi\|,\qquad \|\delta\gamma\,\chi_\Omega\|^2_{\rm HS}=\int d^3r\int_\Omega d^3r'\,|\delta\gamma(\mathbf r,\mathbf r')|^2 .$$

Here $\chi_\Omega$ restricts one argument to $\Omega$. A large change of $\gamma$ with both arguments near the defect does not enter. It matters only through a tail reaching into $\Omega$, and in an insulator such tails decay exponentially with distance if the change of potential is itself localized. A long-range field changes $\gamma$ far away too; that case comes below. In a metal they decay much more slowly, and the region must be chosen with more care.

Q: That limits the action on a packet. I need a band edge.

A: Collect all residual terms, including the error made because a packet of finite width is not quite a bulk edge state, into

$$\|(H_{\rm def}-\Delta-E_v)\varphi\|\le\eta .$$

Expand $\varphi=\sum_jc_j\psi_j$ in eigenstates of $H_{\rm def}$ with energies $\varepsilon_j$. Then

$$\eta^2\ge\sum_j|c_j|^2(\varepsilon_j-\Delta-E_v)^2\ge\min_j(\varepsilon_j-\Delta-E_v)^2,$$

because the weights add to one. So the defect cell has a level within $\eta$ of $E_v+\Delta$. For a parabolic edge, a packet of width $L$ contains wave vectors within about $1/L$ of the edge, so its kinetic error falls as $1/L^2$.

The converse matters too. Let $E$ lie inside the bulk gap, at distance $g$ from the nearest bulk level, and let the residual operator have norm at most $\delta$ on packets in $\Omega$. For any normalized packet there,

$$\|(H_{\rm def}-\Delta-E)\varphi\|\ge\|(H_{\rm bulk}-E)\varphi\|-\delta\ge g-\delta .$$

If $\delta<g$, no eigenstate at $E+\Delta$ can be confined to $\Omega$. A defect level inside the shifted gap must reach out of this region, and within it the level appears only as a decaying tail. For a shallow level that tail can still hold much of the weight. The argument fixes the bulk edges and says nothing about where a defect level lies.

Q: My defects are charged. The potential difference is then not flat, and the field polarizes the host. Does the argument survive?

A: Locally, and with a remainder. Over one cell the potential is a value, plus a slope, plus a curvature. The value shifts the edges. The slope changes $\gamma$ in first order, but in a host with a symmetry that reverses the field, an edge averaged over its degenerate states must respond equally to both field directions. Its response linear in the field is therefore zero. What survives at leading order is linear in the curvature and quadratic in the field.

Q: Can you show this in a real hybrid calculation?

A: Take a straight chain of 12 BeH2 units, in which neighbouring Be atoms are joined by two bridging hydrogens and successive bridges are turned by 90°. A reflection through a Be atom combined with a quarter turn maps the ideal infinite chain on itself and reverses a field along it. The Be–Be spacing is 0.200 nm and the functional is PBE0 with $a=0.25$, in the minimal STO-3G basis with a coarse integration grid. The defect is a closed-shell Na⁺ ion beside one bridge, 0.230 nm from the nearest hydrogen. The chain geometry is held fixed.

At each distant Be nucleus I record the change of the electrostatic energy of an electron, averaged with its two neighbours in the ratio 1:2:1. Separately, I take the rows of the Hamiltonian matrix belonging to one distant cell, repeat them periodically, and diagonalize. This gives local band edges from the defect calculation itself. Two choices of cell are averaged, so that the result is centred on the Be atom. The shifts in eV are:

| distance (nm) | potential | valence edge | conduction edge |
|---|---|---|---|
| 0.776 | −2.071 | −2.002 | −2.008 |
| 0.960 | −1.709 | −1.655 | −1.660 |
| 1.150 | −1.436 | −1.395 | −1.399 |
| 1.342 | −1.230 | −1.199 | −1.202 |

At the last site both edges have moved by 1.20 eV, while the local gap has changed by only a few meV. The core band moves by −1.228 eV, within about 2 meV of the potential at the nuclei. The valence edge misses the potential by 31 meV, or 2.5% of the shift. About 12 meV of this comes from averaging the potential over three sites, so the misfit depends somewhat on how the potential is sampled.

Q: Is this local edge a real quantity or an artefact of repeating one cell?

A: In the pristine chain it lies at −8.89 eV. The highest occupied orbital with most of its weight on the inner units of the actual finite chain lies at −8.95 eV. They differ by 0.06 eV. The finite chain also has confinement and end effects, so exact agreement is not to be expected.

A second check uses a pristine chain of 8 units. The valence edge minus the potential at the Be nuclei is −234.712 eV there and −234.724 eV in the chain of 12. The number is large because the nucleus's own attraction is left out of the potential, while the repulsion of the electrons around it is kept. What matters is that it carries over to 12 meV.

Q: How much of the 31 meV is exchange?

A: Its first-order contribution at the last site is 2.7 meV. Exact exchange as a whole contributes −3.86 eV to the energy of the valence edge there. So an exchange term of several eV is present in both calculations and cancels in the difference to less than one part in a thousand.

The other 28 meV comes from electrostatics, the semilocal potential and second-order mixing, which I have not separated. The whole misfit falls with distance, from 69 meV at 0.776 nm to 31 meV at 1.342 nm.

Q: And the density matrix? Your argument rests on it.

A: At the last site $\|\delta\gamma\,\chi_\Omega\|_{\rm HS}$ is 0.032 for a region of five Be atoms and the bridges between them. The region is marked off by the basis functions of these atoms, not by a sharp boundary in space. For scale, the full $\gamma$ is a projector, so its squared norm with one argument in $\Omega$ is the number of electrons of one spin in $\Omega$. Five Be atoms and four bridges hold about 14, so the norm is about 3.7. The relative change is thus about 0.9%.

I also searched the orbitals of three neighbouring Be atoms and their bridges for the packet on which the expectation value of $a\,\delta K$ is largest in magnitude. On it, $\|a\,\delta K\varphi\|$, projected on the basis, is 0.030 eV, and the inequality allows 0.50 eV. Beside the ion the values are 0.277 and 2.82 eV. The inequality holds at all four sites where it was tested, with room to spare; both the Cauchy–Schwarz and the Hardy step are worst-case estimates. It establishes that the term must vanish with $\delta\gamma$; it does not estimate its size. The first-order exchange shift of the valence edge at the last site, 2.7 meV, is about a tenth of the norm found for the packet there.

Q: The bare ion would give $-1.44\ \text{eV nm}/1.342\ \text{nm}=-1.07$ eV. You find −1.23 eV. Is the alignment wrong?

A: No, the edges follow the actual potential, which includes the response of the chain. Averaged over three sites like the computed potential, the bare ion gives −1.08 eV. The remaining 0.15 eV is the potential of the rearranged electrons; I have not traced where along the chain they moved. One should therefore align to the computed potential, not to that of a bare point charge.

Q: When would the method mislead me?

A: When carriers sit in band states. Remove one electron from an orbital $\varphi_i$ spread over $n$ units. The density changes by only $1/n$ electron per unit, which looks harmless. For that spin, however, $\delta\gamma=-\varphi_i\varphi_i^*$, so $\delta K=+\varphi_i\varphi_i^*w$, and

$$\langle\varphi_i|a\,\delta K|\varphi_i\rangle=a\iint|\varphi_i(\mathbf r)|^2\,w\,|\varphi_i(\mathbf r')|^2=aJ .$$

The electrostatic energy of the same orbital changes by $-J$ for $w=1/r$. Potential alignment sees this part approximately, since it samples the potential at the nuclei and not over the orbital. It misses $+aJ$, and also a smaller change of the semilocal potential.

For a charge spread evenly over a length $L$ with lateral size $b\ll L$,

$$J\simeq\frac{2}{L^2}\int_0^L\frac{L-u}{\sqrt{u^2+b^2}}\,du\simeq\frac2L\Big[\ln\frac{2L}{b}-1\Big],$$

which falls more slowly than $1/L$. For the most spread-out occupied valence orbital, with the other orbitals frozen, $J$ is 4.74 eV in the chain of 8 units and 3.62 eV in the chain of 12. The ratio is 0.76, whereas the density dilutes by $8/12=0.67$. In the longer chain $aJ=0.25\times3.62=0.91$ eV, for a density change of 0.083 electron per unit. Compare the 2.7 meV caused by the ion. A nearly bulk-like density is not enough: the density matrix of this state reaches across the whole chain. In the chain of 12 this orbital lies low in the valence band, so it shows the scaling and does not model a hole at the band top. The highest occupied orbital of that finite chain is more compact, and its $J$ is larger.

In a three-dimensional cell of edge $L$ the contrast is stronger, since $J$ scales as $1/L$ and the density change as $1/L^3$. A screened interaction $w=\mathrm{erfc}(\omega r)/r$ behaves better. Its volume integral is $4\pi\int_0^\infty r\,\mathrm{erfc}(\omega r)\,dr=\pi/\omega^2$, so $J\le(\pi/\omega^2)\max|\varphi_i|^2$, which dilutes like the density.

Q: How does the alignment enter my formation energy?

A: For defect charge $q$ in units of the elementary charge,

$$E_{\rm form}=E_{\rm def}-E_{\rm bulk}-\sum_sn_s\mu_s+q(E_v+\Delta+E_F)+E_{\rm image}.$$

Here $n_s$ atoms of species $s$ are added at chemical potential $\mu_s$, $E_F$ is measured from the valence edge, and $E_{\rm image}$ removes the interaction with periodic images. To check the sign, raise the potential in the defect cell by $c$. With $N$ electrons and total nuclear charge $Z$, its energy changes by $(N-Z)c=-qc$, while $q\Delta$ changes by $+qc$. The sum does not depend on the convention. For a charged cell, subtract the long-range potential of the model charge before reading $\Delta$, and give that potential the same zero as in $E_{\rm image}$.

Q: How far is your chain from a real solid?

A: Quite far in its screening. Solid BeH2 is a three-dimensional network, not an isolated chain. With a dielectric constant of roughly 3, taken here as an assumption, the bare-ion shift at 1.34 nm would drop from 1.07 to about 0.36 eV. The field along the chain at that site is 8.9 MV/cm, comparable to the rough breakdown strength of a very good insulating oxide, so the example is a severe one. Real defects also relax and strain the lattice. Stretching the Be–Be spacing by 1%, with the lateral hydrogen offsets held fixed, changes the valence edge relative to the potential by 104 meV, more than three times the misfit found above. The potential must therefore be read where the lattice is bulk-like too. Vibrations are left out, and the minimal basis makes the absolute edges, the conduction edge above all, unfit for comparison with measurement. The misfit and the strain shift were computed in the same basis and not converged with respect to it, so they illustrate the effects in this model and do not predict their size in a real material. The numerical output follows below.

## Computed results

```
PBE0 exact-exchange fraction: 0.25
Be-Be spacing 0.200 nm, H offset 0.105 nm, end Be-H 0.133 nm
distance of Na+ from nearest H: 0.230 nm
units in long and short chain: 12 8
pristine site 6: core -107.772, valence -8.888, conduction -0.456 eV
highest inner orbital of the finite chain: -8.947 eV
orbital gap of the chain with Na+: 4.963 eV
shifts, with Na+ minus pristine (eV); last column: exchange part (meV)
site  x(nm)  potential    core  valence  conduction  exch.on.valence
  5   0.776    -2.0707   -2.0660  -2.0018    -2.0077         7.77
  6   0.960    -1.7085   -1.7047  -1.6553    -1.6595         5.56
  7   1.150    -1.4360   -1.4330  -1.3952    -1.3985         3.87
  8   1.342    -1.2301   -1.2278  -1.1994    -1.2017         2.73
whole exchange energy in valence edge, site 8: -3.855 eV
point-charge shift at site 8: -1.0726 eV
largest edge-minus-potential misfit (meV), sites 5 to 8: 68.9 53.3 40.7 30.7
exchange change on its worst packet, and its upper bound
site  |dgamma|_HS  |a dK phi| (eV)  bound (eV)
  2      0.12907        0.27669       2.81794
  4      0.09184        0.08820       1.47121
  6      0.05599        0.05298       0.88299
  8      0.03152        0.03014       0.49660
valence edge minus potential, long chain:  -234.7242 eV
valence edge minus potential, short chain: -234.7124 eV
change of that offset for 1% stretch: 103.6 meV
field along the chain left by Na+ at site 8: 8.85 MV/cm
spread hole, density change per unit: 0.0833 electrons
its self-repulsion J, long and short chain: 3.622 4.740 eV
its exchange misalignment a*J, long chain: 0.906 eV
ratio J(long)/J(short): 0.764; inverse length ratio: 0.667
```
